# Damping time of a slow silicon ion at the s-wave friction maximum: a program that tests the result

```python
# Result under test: a slow ion of mass M in a spin-degenerate electron gas,
# scattering Fermi electrons only in the s wave with phase shift pi/2, feels
# F = -eta v with eta = 4 kF^2/(3 pi), so its velocity decays in tau = M/eta.
# kF: Fermi wave number; v: ion speed; delta_l: phase shifts at wave number k;
# sigma_tr: transport cross-section. Hartree atomic units unless a name says not.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import eval_legendre

pi = np.pi
hartree_eV = sc.physical_constants['Hartree energy in eV'][0]
bohr_nm = sc.physical_constants['Bohr radius'][0] * 1e9
time_ps = sc.physical_constants['atomic unit of time'][0] * 1e12
kelvin = sc.k / sc.e / hartree_eV

# Inputs; the last four are rough typical values
rs = 2.0
mass_u = 28.085
energy_eV = 1000.0
atoms_per_nm3 = 50.0
gap_eV = 1.1
anneal_K = 1300.0

mass = mass_u * sc.atomic_mass / sc.m_e
density = 3 / (4 * pi * rs**3)
kF = (9 * pi / 4)**(1 / 3) / rs
fermi_energy = kF**2 / 2
v0 = np.sqrt(2 * energy_eV / hartree_eV / mass)
eta = 4 * kF**2 / (3 * pi)
tau = mass / eta


def nodes(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def sigma_tr_angular(phases, k):
    """Transport cross-section by quadrature over the scattering angle."""
    mu, w = nodes(-1, 1, 40)
    amp = sum((2 * l + 1) * np.exp(1j * d) * np.sin(d)
              * eval_legendre(l, mu) for l, d in enumerate(phases)) / k
    return 2 * pi * np.sum(w * (1 - mu) * abs(amp)**2)


def sigma_tr_sum(phases, k):
    d = list(phases) + [0.0]
    return 4 * pi / k**2 * sum((l + 1) * np.sin(d[l] - d[l + 1])**2
                               for l in range(len(phases)))


# Partial-wave sum against the angular definition
for phases in ([1.1, 0.6, 0.2], [2.4, 1.3], [pi / 2]):
    assert np.isclose(sigma_tr_angular(phases, kF),
                      sigma_tr_sum(phases, kF), rtol=1e-10)

# Location of the maximum when only the s wave scatters
scan = np.linspace(0, pi, 181)
s_only = np.array([sigma_tr_angular([d], kF) for d in scan])
assert abs(scan[np.argmax(s_only)] - pi / 2) < 1e-9
sigma_max = s_only.max()
assert np.isclose(density * kF * sigma_max, eta, rtol=1e-10)

# Square well acting in the s channel only, tuned to phase pi/2 at kF
well_radius = 1.5


def phase_s(k, depth):
    K = np.sqrt(k**2 + 2 * depth)
    inner = K * well_radius
    return (pi * np.round(inner / pi) + np.arctan(k / K * np.tan(inner))
            - k * well_radius)


depth = brentq(lambda d: phase_s(kF, d) - pi / 2, 0.01, 3.0)


def force_blocked(v, depth):
    """Force on the ion with Pauli factors f(1-f'), in the ion's frame."""
    k, wk = nodes(kF - v, kF + v, 40)
    edge = (kF**2 - k**2 - v**2) / (2 * k * v)
    x, w = nodes(0, 1, 6)
    filled = -1 + np.outer(edge + 1, x)
    empty = edge[:, None] + np.outer(1 - edge, x)
    transfer = np.einsum('i,j,kij->k', w, w,
                         filled[:, :, None] - empty[:, None, :])
    transfer *= (edge + 1) * (1 - edge)
    amp2 = np.sin(phase_s(k, depth))**2 / k**2
    return np.sum(wk * k**4 * amp2 * transfer) / pi


def force_unblocked(v, depth):
    """Same force from all electrons of the gas, no Pauli factor."""
    p, wp = nodes(0, kF, 120)
    mu, wm = nodes(-1, 1, 120)
    P, MU = np.meshgrid(p, mu, indexing='ij')
    kz = P * MU - v
    k = np.sqrt(P**2 - 2 * P * MU * v + v**2)
    sigma = 4 * pi * np.sin(phase_s(k, depth))**2 / k**2
    return 2 / (2 * pi)**2 * np.einsum('i,j,ij->', wp, wm,
                                       P**2 * k * kz * sigma)


for d in (depth, 0.6 * depth):
    assert np.isclose(force_blocked(v0, d), force_unblocked(v0, d), rtol=2e-3)
    v_small = 0.004
    linear = -density * kF * v_small * sigma_tr_angular([phase_s(kF, d)], kF)
    assert np.isclose(force_blocked(v_small, d), linear, rtol=1e-3)
nonlinearity = force_blocked(v0, depth) / (-eta * v0) - 1
assert abs(nonlinearity) < 0.01

# Damping time and distance from the full velocity-dependent force
time_full = quad(lambda v: -mass / force_blocked(v, depth),
                 v0 / np.e, v0)[0]
path_full = quad(lambda v: -mass * v / force_blocked(v, depth),
                 v0 / np.e, v0)[0]
assert np.isclose(time_full, tau, rtol=0.01)
assert np.isclose(path_full, v0 * tau * (1 - 1 / np.e), rtol=0.01)
assert abs(tau * time_ps - 3) < 0.5


# Friedel sum rule: count radial levels below k^2/2 with and without the well,
# averaged over box radii; 80 radii resolve the charge to about 0.03
def displaced_charge(k):
    h, samples, total = 0.02, 80, 0
    for j in range(samples):
        n = int(round((30 + (j + 0.5) * pi / k / samples) / h))
        r = h * np.arange(1, n + 1)
        well = np.where(r < well_radius - h / 4, -depth, 0.0)
        well[abs(r - well_radius) < h / 4] = -depth / 2
        off = np.full(n - 1, -0.5 / h**2)
        for potential, sign in ((well, 1), (0 * well, -1)):
            levels = eigvalsh_tridiagonal(1 / h**2 + potential, off,
                                          select='v',
                                          select_range=(-10, k**2 / 2))
            total += sign * len(levels)
    return 2 * total / samples


charge_kF = displaced_charge(kF)
assert abs(charge_kF - 1) < 0.05
assert abs(displaced_charge(0.6) - 2 * phase_s(0.6, depth) / pi) < 0.05

# Four valence electrons shared by s and p waves (s shell at most full)
d1 = np.linspace(pi / 3, 2 * pi / 3, 241)
d0 = 2 * pi - 3 * d1
factor = np.array([sigma_tr_angular([a, b], kF)
                   for a, b in zip(d0, d1)]) / sigma_max
assert np.allclose(factor, np.sin(d0 - d1)**2 + 2 * np.sin(d1)**2)
assert factor.min() > 1

# Nuclear stopping: classical scattering in the ZBL universal potential
Z = 14
screen = 0.88534 / (2 * Z**0.23)
eps = screen * (energy_eV / hartree_eV / 2) / Z**2


def universal(x):
    return (0.1818 * np.exp(-3.2 * x) + 0.5099 * np.exp(-0.9423 * x)
            + 0.2802 * np.exp(-0.4028 * x) + 0.02817 * np.exp(-0.2016 * x))


def sin2_half_angle(b):
    x0 = brentq(lambda x: 1 - universal(x) / (x * eps) - (b / x)**2,
                1e-6, 1e3)
    phi, w = nodes(0, pi / 2, 40)
    u = np.sin(phi)
    g = 1 - universal(x0 / u) * u / (x0 * eps) - (b * u / x0)**2
    theta = pi - 2 * b / x0 * np.sum(w * np.cos(phi) / np.sqrt(g))
    return np.sin(theta / 2)**2


b, wb = nodes(0, 30, 80)
area = np.sum(wb * 2 * b * np.array([sin2_half_angle(x) for x in b]))
reduced = eps * area
fit = np.log(1 + 1.1383 * eps) / (
    2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * eps**0.5))
assert np.isclose(reduced, fit, rtol=0.10)  # the fit is itself approximate
atom_density = atoms_per_nm3 * bohr_nm**3
nuclear = atom_density * pi * screen**2 * area * energy_eV / hartree_eV
electronic = eta * v0
to_eV_nm = hartree_eV / bohr_nm

# Largest electron energy gain: elastic scattering in the ion's frame
mu = np.linspace(-1, 1, 201)
kz = kF * mu - v0
kmag = np.sqrt(kF**2 - 2 * kF * mu * v0 + v0**2)
gain = np.max(v0 * (kmag[:, None] * mu[None, :] - kz[:, None]))
assert np.isclose(gain, 2 * v0 * (kF + v0), rtol=1e-10)
v_gap = brentq(lambda v: 2 * v * (kF + v) - gap_eV / hartree_eV, 1e-6, 1)
energy_gap_eV = 0.5 * mass * v_gap**2 * hartree_eV

# Thermal smearing of the Fermi edge at fixed chemical potential
kT = anneal_K * kelvin


def smeared(x):
    k = np.sqrt(2 * (fermi_energy + x * kT))
    return (4 * k**2 / (3 * pi) * np.sin(phase_s(k, depth))**2
            / (4 * np.cosh(x / 2)**2))


thermal_change = quad(smeared, -30, 30, epsabs=1e-12, limit=200)[0] / eta - 1
assert abs(thermal_change) < 0.01
rs_valence = (3 / (4 * pi * 4 * atom_density))**(1 / 3)
assert abs(rs_valence - rs) < 0.05

print(f"density parameter rs = {rs:.1f} bohr")
print(f"rs from rough silicon valence density = {rs_valence:.2f} bohr")
print(f"rough atom density used = {atoms_per_nm3:.0f} per nm^3")
print(f"electron density n = {density:.5f} bohr^-3")
print(f"Fermi wave number kF = {kF:.4f} bohr^-1")
print(f"Fermi energy = {fermi_energy * hartree_eV:.2f} eV")
print(f"silicon mass, input = {mass_u:.3f} u")
print(f"silicon mass = {mass:.0f} electron masses")
print(f"maximum s-wave transport cross-section = {sigma_max:.3f} bohr^2")
print(f"friction coefficient eta = {eta:.4f} a.u.")
print(f"velocity damping time = {tau:.4e} a.u. of time")
print(f"velocity damping time = {tau * time_ps:.3f} ps")
print(f"energy damping time = {tau * time_ps / 2:.3f} ps")
print(f"ion energy = {energy_eV:.0f} eV")
print(f"ion speed = {v0:.5f} a.u.")
print(f"ion speed = {v0 * bohr_nm / time_ps:.2f} nm/ps")
print(f"speed / Fermi speed = {v0 / kF:.4f} (no unit)")
print(f"friction-only total path v0*tau = {v0 * tau * bohr_nm:.1f} nm")
print(f"1/e time from full force = {time_full * time_ps:.3f} ps")
print(f"path within that time = {path_full * bohr_nm:.1f} nm")
print(f"energy after one damping time = {energy_eV / np.e**2:.1f} eV")
print(f"test well radius = {well_radius:.2f} bohr")
print(f"test well depth = {depth:.4f} hartree")
print(f"force departure from linear law = {100 * nonlinearity:.3f} %")
print(f"screening charge by level count = {charge_kF:.3f} electrons")
print(f"s+p friction factor, least = {factor.min():.3f} (no unit)")
print(f"s+p friction factor, greatest = {factor.max():.3f} (no unit)")
print(f"s+p factor, full s shell = {factor[0]:.3f} (no unit)")
print(f"s+p damping time, longest = {tau * time_ps / factor.min():.2f} ps")
print(f"s+p damping time, shortest = {tau * time_ps / factor.max():.2f} ps")
print(f"s-wave electronic stopping = {electronic * to_eV_nm:.2f} eV/nm")
print(f"nuclear stopping = {nuclear * to_eV_nm:.0f} eV/nm")
print(f"nuclear / s-wave electronic stopping = {nuclear / electronic:.1f} (no unit)")
print(f"reduced nuclear stopping, integral = {reduced:.4f} (no unit)")
print(f"reduced nuclear stopping, ZBL fit = {fit:.4f} (no unit)")
print(f"time scale M*v0/nuclear stopping = "
      f"{mass * v0 / nuclear * time_ps:.3f} ps")
print(f"largest electron energy gain = {gain * hartree_eV:.2f} eV")
print(f"rough silicon gap used = {gap_eV:.1f} eV")
print(f"ion energy where largest gain equals gap = {energy_gap_eV:.0f} eV")
print(f"rough annealing temperature = {anneal_K:.0f} K")
print(f"thermal energy / Fermi energy = {kT / fermi_energy:.5f} (no unit)")
print(f"thermal change at fixed chemical potential = {100 * thermal_change:.4f} %")
print("verified")
```

Running it gives:

```
density parameter rs = 2.0 bohr
rs from rough silicon valence density = 2.00 bohr
rough atom density used = 50 per nm^3
electron density n = 0.02984 bohr^-3
Fermi wave number kF = 0.9596 bohr^-1
Fermi energy = 12.53 eV
silicon mass, input = 28.085 u
silicon mass = 51196 electron masses
maximum s-wave transport cross-section = 13.647 bohr^2
friction coefficient eta = 0.3908 a.u.
velocity damping time = 1.3100e+05 a.u. of time
velocity damping time = 3.169 ps
energy damping time = 1.584 ps
ion energy = 1000 eV
ion speed = 0.03789 a.u.
ion speed = 82.89 nm/ps
speed / Fermi speed = 0.0395 (no unit)
friction-only total path v0*tau = 262.7 nm
1/e time from full force = 3.170 ps
path within that time = 166.1 nm
energy after one damping time = 135.3 eV
test well radius = 1.50 bohr
test well depth = 1.3864 hartree
force departure from linear law = -0.073 %
screening charge by level count = 0.975 electrons
s+p friction factor, least = 2.000 (no unit)
s+p friction factor, greatest = 2.736 (no unit)
s+p factor, full s shell = 2.250 (no unit)
s+p damping time, longest = 1.58 ps
s+p damping time, shortest = 1.16 ps
s-wave electronic stopping = 7.61 eV/nm
nuclear stopping = 248 eV/nm
nuclear / s-wave electronic stopping = 32.6 (no unit)
reduced nuclear stopping, integral = 0.2191 (no unit)
reduced nuclear stopping, ZBL fit = 0.2192 (no unit)
time scale M*v0/nuclear stopping = 0.097 ps
largest electron energy gain = 2.06 eV
rough silicon gap used = 1.1 eV
ion energy where largest gain equals gap = 296 eV
rough annealing temperature = 1300 K
thermal energy / Fermi energy = 0.00894 (no unit)
thermal change at fixed chemical potential = -0.0088 %
verified
```
